The Wigner–Baz cusp at the opening of an s-wave channel

Premises and notation

A nonrelativistic particle of reduced mass m and energy E meets a target with a ground level at 0 and an excited level at E₀ > 0. Put ε = E − E₀. Channel 1 is elastic, with orbital angular momentum l and wave number k = √(2mE)/ħ, equal to k₀ at threshold. Channel 2 leaves the target excited and the particle in an s wave, with k_f² = 2mε/ħ². Spin is left out until Problem 6. The radial functions obey

u_i″ + [k_i² − l_i(l_i + 1)/r²] u_i = Σ_j U_ij(r) u_j,   (1)

with k₁ = k, k₂ = k_f, l₁ = l and l₂ = 0. The matrix U is real, symmetric, bounded, independent of E and zero beyond a radius R. The time factor is exp(−iEt/ħ).

The elastic element S of the scattering matrix is defined by u₁ ∝ exp(−iχ) − S exp(iχ) at large r, where χ = kr − lπ/2, with no incoming wave in channel 2. The partial cross sections are

σ_el = (gπ/k²)|1 − S|²,   σ_inel = (gπ/k²)(1 − |S|²),   (2)

with g = 2l + 1.

Problem 1. "Analytic at threshold": which quantity is meant?

Show that the effect of U is contained in a real symmetric matrix that is analytic in E at E₀.

Solution. Beyond R take the free solutions

F₁ = √k r j_l(kr),   G₁ = −√k r y_l(kr),
F₂ = sin(k_f r)/k_f,   G₂ = cos(k_f r),

where j_l and y_l are spherical Bessel functions. At large r, F₁ → (sin χ)/√k and G₁ → (cos χ)/√k. Each pair has the Wronskian GF′ − FG′ = 1. The first pair is analytic at E₀ because k₀ ≠ 0. The second pair consists of series in k_f², so it is real and analytic in ε on both sides of threshold. This is the purpose of dividing the sine by k_f.

Equation (1) has two independent solutions regular at r = 0. Since E enters it linearly, Poincaré's theorem on parameter dependence lets us choose them real for real E and analytic in E. Beyond R write u_i = α_i F_i + β_i G_i. The coefficients are Wronskians taken at R,

α_i = G_i u_i′ − u_i G_i′,   β_i = u_i F_i′ − F_i u_i′,

and are therefore analytic too. Add one premise: at E₀ no nonzero regular solution has α₁ = α₂ = 0. Then near E₀ the α determine the β:

β₁ = K₁₁α₁ + K₁₂α₂,   β₂ = K₂₁α₁ + K₂₂α₂,   (3)

with K real and analytic.

For two regular solutions u and v, the sum Σ_i (u_i v_i′ − v_i u_i′) vanishes at the origin, and it is constant because U is symmetric. Choose (α₁, α₂) = (1, 0) for u and (0, 1) for v. Beyond R the sum equals K₂₁ − K₁₂, so K is symmetric.

Problem 2. "Below threshold put k_f = i|k_f|": why this sign?

Impose the boundary condition in channel 2, find S, and expand it in k_f.

Solution. Above threshold u₂ is the outgoing wave exp(ik_f r), with k_f > 0. Below threshold it must decay as exp(−κr), with κ = √(−2mε)/ħ. The choice k_f = iκ makes these one expression, whereas k_f = −iκ would give a growing wave. Since exp(ik_f r) = G₂ + ik_f F₂, the condition on both sides reads

α₂ = ik_f β₂.

An odd power of k_f, and with it the square root of ε, thus enters through the boundary condition. Inserting the condition in (3) gives

β₂ = K₁₂α₁/(1 − iK₂₂k_f),
τ ≡ β₁/α₁ = K₁₁ + iK₁₂²k_f/(1 − iK₂₂k_f).

At large r, u₁ ∝ sin χ + τ cos χ, and comparison with the definition of S yields S = (1 + iτ)/(1 − iτ). Define a real phase δ, two real lengths A and B, and a complex length z by

tan δ = K₁₁,   A = 4K₁₂² cos²δ,   B = K₂₂ − K₁₂² sin δ cos δ,   z = A/4 − iB.

With 1 ± i tan δ = exp(±iδ)/cos δ, and a star for the complex conjugate,

(1 + iτ)(1 − iK₂₂k_f) = exp(iδ)(1 − z*k_f)/cos δ,
(1 − iτ)(1 − iK₂₂k_f) = exp(−iδ)(1 + zk_f)/cos δ.

Divide, and use z + z* = A/2:

S = exp(2iδ)[1 − (Ak_f/2)/(1 + zk_f)].   (4)

The quantities δ, A and B are analytic in E, so they differ from their threshold values by terms of order ε, that is, of order k_f². From here on they stand for the threshold values, with 0 ≤ δ < π. Then

S = exp(2iδ)(1 − Ak_f/2) + O(k_f²).   (5)

Keeping the linear term alone requires |zk_f| ≪ 1, and an ε so small that the changes linear in ε stay small beside the term in k_f.

Problem 3. "By unitarity": why is the coefficient of k_f real and not positive?

Suppose no more than that S is a power series in k_f, namely S = S₀(1 + γk_f) + O(k_f²), and that flux is conserved. Recover (5) and interpret A.

Solution. Below threshold the decaying wave carries no current, so |S| = 1. Letting κ → 0 gives |S₀| = 1, or S₀ = exp(2iδ). At the next order,

|1 + iγκ|² = 1 − 2κ Im γ + O(κ²),

so Im γ = 0. Above threshold |S|² = 1 + 2γk_f + O(k_f²) cannot exceed 1, so γ ≤ 0. Writing γ = −A/2 gives (5). Both sides are needed: the closed side makes γ real, and the open side fixes its sign. Analyticity ensures that the same γ serves on both.

To interpret A, return to Problem 2. The incoming current in channel 1 is (ħ/m)|α₁|²|1 − iτ|²/4, and the outgoing current in channel 2 is (ħ/m)k_f|β₂|². Their ratio is

Ak_f/|1 + zk_f|²,

which equals 1 − |S|² calculated from (4). The excitation probability therefore starts as Ak_f. The amplitude β₂ stays finite at threshold, and the factor k_f comes from the speed of the departing particle.

Below threshold the same formula (4) is a pure phase factor:

S = exp[2i(δ − η)],   tan η = (Aκ/4)/(1 + Bκ).

To first order, then, the modulus of S lies Ak_f/2 below 1 on the open side, and on the closed side the phase shift lies Aκ/4 below its threshold value δ. The truncated form (5) has |S|² = 1 + A²κ²/4 on the closed side, but this excess is of the order that was dropped.

Problem 4. "It follows that": the elastic cross section on both sides

Find σ_el to first order in |k_f|.

Solution. The factor 1/k² in (2) differs from 1/k₀² by a term of order ε, so it may be taken at threshold. Define

σ₀ = (4gπ/k₀²) sin²δ,   σ_r = gπA|k_f|/k₀².   (6)

Above threshold σ_r is the leading term of σ_inel, which is Wigner's law σ_inel ∝ √ε. Below threshold σ_inel = 0, and σ_r denotes the same leading term taken at the mirror energy E₀ + |ε|.

Use |1 − S|² = 1 − 2 Re S + |S|². Above threshold, to first order,

Re S = (1 − Ak_f/2) cos 2δ,   |S|² = 1 − Ak_f,

so |1 − S|² = 4 sin²δ − Ak_f(1 − cos 2δ). Below threshold,

Re S = cos 2δ + (Aκ/2) sin 2δ,   |S|² = 1,

so |1 − S|² = 4 sin²δ − Aκ sin 2δ. With 1 − cos 2δ = 2 sin²δ, and up to terms of order ε,

σ_el = σ₀ − 2σ_r sin²δ   for ε > 0,
σ_el = σ₀ − σ_r sin 2δ   for ε < 0.   (7)

This is the Wigner–Baz result. For an elastic s wave, g = 1 and σ_r = πA|k_f|/k₀².

Problem 5. "A cusp or a rounded step": which, and when?

Take A > 0 and sin 2δ ≠ 0. Classify the shapes of (7), and recover δ and σ_r from the elastic curve.

Solution. Write σ_r = C√|ε|, with C = gπA√(2m)/(ħk₀²) > 0. The cross section is continuous at threshold, but its slope diverges:

dσ_el/dε ≈ −C sin²δ/√ε   for ε > 0,
dσ_el/dε ≈ C sin 2δ/(2√|ε|)   for ε < 0.

On the right the slope tends to −∞ for every such δ. If 0 < δ < π/2, the slope on the left tends to +∞, and the curve has an upward cusp. If π/2 < δ < π, it tends to −∞ on the left as well. The curve then falls through σ₀ with a vertical tangent, which is the rounded step.

Let Δ₊ and Δ₋ be the leading terms of the drop σ₀ − σ_el at equal distances above and below threshold. From (7), Δ₊/Δ₋ = tan δ and Δ₊² + Δ₋² = 4σ_r² sin²δ. Hence

σ_r = (Δ₊² + Δ₋²)/(2Δ₊).

The elastic curve of one partial wave thus determines the inelastic cross section near threshold. It also distinguishes δ from π − δ, which give the same σ₀.

Adding σ_inel to (7) gives the total partial cross section σ₀ + σ_r cos 2δ above threshold. The elastic loss cancels the inelastic gain at this order if cos 2δ = 0, and otherwise a root term remains in the total.

Problem 6. "An s-wave channel": which elastic wave carries the cusp?

An electron strikes an atom with one active electron, an s ground level and a p excited level without fine structure. The interaction conserves total orbital angular momentum, parity and total spin, and U may differ between singlet and triplet. Find l and g for unpolarised collisions.

Solution. First consider an exit wave of any angular momentum λ. The pair

F = k_f^(−λ) r j_λ(k_f r),   G = −k_f^(λ+1) r y_λ(k_f r)

again consists of series in k_f² and has unit Wronskian. Problem 1 therefore carries over, with the same premise on the α and a larger matrix K. The outgoing wave is proportional to G + ik_f^(2λ+1) F, so the boundary condition becomes

α = ik_f^(2λ+1) β.

For λ ≥ 1 this contributes to S at order k_f³ or higher. At first order in k_f such a channel has α = 0 and drops out of (3). A root term √|ε| needs λ = 0.

The total orbital angular momentum is l, and the parity is (−1)^l. Coupling the excited p level to the exit wave requires |l − 1| ≤ λ ≤ l + 1. Parity requires (−1)^(λ+1) = (−1)^l, which removes λ = l. Thus λ = 0 belongs to l = 1: the cusp appears in the elastic p wave. The other exit wave of l = 1 has λ = 2, and its boundary condition enters at order k_f⁵.

Of the four spin states of the two electrons, one is the singlet and three form the triplet. Their cross sections add with weights 1/4 and 3/4. Multiplying by 2l + 1 with l = 1 gives

g_S = 3/4,   g_T = 9/4.

Each spin has its own δ and A and obeys (6) and (7) separately. The three sublevels of the p level bring no further factor. With an outgoing s wave, the conserved projection of the total orbital angular momentum selects one of them.

Problem 7. "Partial cross section": what appears at a fixed angle?

For one total spin in Problem 6, find the root term of dσ/dΩ at the scattering angle θ.

Solution. With Legendre polynomials P_l, the amplitude is

f = Σ_l (2l + 1)(S_l − 1) P_l(cos θ)/(2ik).

Write its threshold value, with all partial waves included, as f₀ = |f₀| exp(iφ). By Problem 6 the first-order change comes from l = 1, and (5) gives

f − f₀ = 3iAk_f exp(2iδ) cos θ/(4k₀).

The change of |f|² is 2 Re[f₀*(f − f₀)]. Inserting k_f = |k_f| above threshold and k_f = i|k_f| below, we obtain

dσ/dΩ = |f₀|² − D sin(2δ − φ)   for ε > 0,
dσ/dΩ = |f₀|² − D cos(2δ − φ)   for ε < 0,   (8)

where D = (3/2)(A|k_f|/k₀)|f₀| cos θ. The four quadrants of 2δ − φ give all four pairs of signs. At a fixed angle a downward cusp and a rising step are therefore possible, besides the two shapes of Problem 5. At θ = π/2 the root term vanishes for both spins, whatever their phases.

Orthogonality of the P_l gives ∫ f₀* cos θ dΩ = (4π/k₀) exp(−iδ) sin δ. Integrating (8) over angles with this relation returns the root terms of (7) with g = 2l + 1 and l = 1.

Problem 8. Electrons on a model sodium atom at the 3p threshold

Model Na as an infinitely heavy atom of the kind in Problem 6, with an s ground level and the excited 3p level at an assumed E₀ = 2.1 eV. The interaction has finite range, as in (1). Assume the p-wave parameters δ_S = 1.0 rad and A_S = 0.6 nm for the singlet, and δ_T = 2.6 rad and A_T = 0.1 nm for the triplet. All results below belong to this model.

(a) Find the size and shape of the threshold feature.
(b) Compare (7) with (4), assuming in addition that B = 0 and that δ and A do not vary with energy.

Solution. (a) With m the electron mass, k₀ = 7.42 nm⁻¹. The elastic p-wave cross section at threshold, summed over spins, is

σ₀ = (4π/k₀²)(g_S sin²δ_S + g_T sin²δ_T) = 25.7 Å².

Take the reference distance ε₁ = 1 meV from threshold, where |k_f| = 0.162 nm⁻¹. Equations (6) and (7) give, in Å²:

Spin | σ_r | Δ₊ | Δ₋
singlet | 0.416 | 0.588 | 0.378
triplet | 0.208 | 0.110 | −0.184
sum | 0.623 | 0.699 | 0.194

The singlet has δ_S < π/2 and makes an upward cusp. The triplet has δ_T > π/2 and makes a falling step. The 3p excitation cross section starts as 0.623 Å² × √(ε/ε₁), and the elastic p-wave cross section is

σ_el = σ₀ − 0.699 Å² × √(ε/ε₁)   for ε > 0,
σ_el = σ₀ − 0.194 Å² × √(|ε|/ε₁)   for ε < 0.   (9)

Both drops are positive, so the sum is an upward cusp, steeper on the high-energy side. The other partial waves have no root term, so the whole elastic cross section has the same two coefficients.

The ratio of the summed drops is 3.60, which is neither tan δ_S nor tan δ_T. The inversion of Problem 5 applies to each spin separately. The shape of the sum is decided by the sign of g_S A_S sin 2δ_S + g_T A_T sin 2δ_T. With the other parameters fixed, the cusp turns into a falling step when A_T exceeds

−g_S A_S sin 2δ_S/(g_T sin 2δ_T) = 0.206 nm.

(b) Put x = A|k_f|/4 for each spin. With B = 0, equation (4) gives

|1 − S|² = 4[(1 − x²) sin²δ + x²]/(1 + x)²   for ε > 0,
|1 − S|² = 4 sin²(δ − arctan x)   for ε < 0.

Insert these in (2), with k taken at the actual energy, and add the spins. The drop σ₀ − σ_el, in Å², is:

ε in meV | from (9) | from (4)
−10 | 0.614 | 0.525
−1 | 0.194 | 0.186
−0.1 | 0.0614 | 0.0606
+0.1 | 0.221 | 0.220
+1 | 0.699 | 0.686
+10 | 2.21 | 2.09

The two columns differ by less than a tenth at ±1 meV and by less than a fiftieth at ±0.1 meV. The terms omitted from (9) are of order ε, so their ratio to the root term vanishes as √|ε|, and the elastic cross section of the model approaches the cusp (9) from both sides of the 3p threshold.